# Exact Heat Flux Through Layered Chip Packages with Harmonic Face Conductivities: a program that tests the result

```python
# Result under test: in steady 1D conduction through flat layers, each with
# constant conductivity and uniform heating, the face conductivity
#   k_face = (dP + dE) / (dP/kP + dE/kE)
# gives exact face fluxes on any mesh whose faces include the layer interfaces.
# dP, dE: distances from the two cell centres to their common face (m)
# kP, kE: conductivities of the two cells, W/(m K); q: heating, W/m^3
# Flux is positive from the die towards the cold plate. Internal units are SI.
import numpy as np
from scipy.constants import zero_Celsius
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j0, j1, jn_zeros

UM, MM, RES, FLUX = 1e-6, 1e-3, 1e-6, 1e4  # um, mm, K mm2/W, W/cm2 in SI


def face_resistances(widths, k, rule):
    """Area resistance between neighbouring nodes, and node to outer surface."""
    half = widths / 2
    dP, dE, kP, kE = half[:-1], half[1:], k[:-1], k[1:]
    d = dP + dE
    if rule == "weighted harmonic":
        k_face = d / (dP / kP + dE / kE)
    elif rule == "arithmetic":
        k_face = (dP * kP + dE * kE) / d
    elif rule == "interpolated":
        k_face = (dE * kP + dP * kE) / d
    elif rule == "plain harmonic":
        k_face = 2 * kP * kE / (kP + kE)
    else:
        raise ValueError(rule)
    inner = d / k_face
    return np.r_[half[0] / k[0], inner, half[-1] / k[-1]], k_face


def finite_volume(widths, k, rule, t_right, t_left=None, flux_left=0.0,
                  source=0.0, contact=0.0):
    """Node temperatures and face fluxes; t_left=None prescribes flux_left."""
    g = 1 / (face_resistances(widths, k, rule)[0] + contact)
    heat = source * widths + np.zeros(len(widths))
    if t_left is None:
        g[0] = 0.0
        heat[0] += flux_left
    else:
        heat[0] += g[0] * t_left
    heat[-1] += g[-1] * t_right
    band = np.zeros((3, len(widths)))
    band[0, 1:] = -g[1:-1]
    band[1] = g[:-1] + g[1:]
    band[2, :-1] = -g[1:-1]
    T = solve_banded((1, 1), band, heat)
    first = flux_left if t_left is None else g[0] * (t_left - T[0])
    flux = np.r_[first, g[1:-1] * (T[:-1] - T[1:]), g[-1] * (T[-1] - t_right)]
    return T, flux


def continuum(thick, cond, source, contact, t_left, t_right):
    """Coefficients a, b of T = a + b s - q s^2/(2k) in each layer, found from
    continuity of flux and temperature (with a contact jump after each layer)."""
    n = len(thick)
    A, rhs = np.zeros((2 * n, 2 * n)), np.zeros(2 * n)
    A[0, 0], rhs[0] = 1, t_left
    for i in range(n):
        L, k, q, rc = thick[i], cond[i], source[i], contact[i]
        row = 2 * i + 1
        A[row, 2 * i], A[row, 2 * i + 1] = 1, L + rc * k
        rhs[row] = q * L**2 / (2 * k) + rc * q * L
        if i == n - 1:
            rhs[row] += t_right
        else:
            A[row, 2 * i + 2] = -1
            A[row + 1, 2 * i + 1], A[row + 1, 2 * i + 3] = k, -cond[i + 1]
            rhs[row + 1] = q * L
    return np.linalg.solve(A, rhs).reshape(n, 2)


def split(thick, n, rng=None):
    parts = np.ones((len(thick), n))
    if rng is not None:
        parts = rng.uniform(0.2, 1, parts.shape)
    return parts / parts.sum(axis=1, keepdims=True) * thick[:, None]


def compare(thick, cond, cells, source, contact, t_left, t_right):
    """Relative flux error and node temperature minus true centre temperature."""
    n = cells.shape[1]
    face_contact = np.zeros(cells.size + 1)
    face_contact[n::n] = contact
    T, flux = finite_volume(cells.ravel(), np.repeat(cond, n), "weighted harmonic",
                            t_right, t_left, source=np.repeat(source, n),
                            contact=face_contact)
    a, b = continuum(thick, cond, source, contact, t_left, t_right).T[:, :, None]
    k, q = cond[:, None], source[:, None]
    right = np.cumsum(cells, axis=1)
    mid = right - cells / 2
    true_T = a + b * mid - q * mid**2 / (2 * k)
    true_flux = np.r_[-cond[0] * b[0, 0], (-k * b + q * right).ravel()]
    error = np.max(np.abs(flux - true_flux)) / np.max(np.abs(true_flux))
    return error, T.reshape(cells.shape) - true_T


# Random stacks, uneven meshes, with and without heating and contact resistance
rng = np.random.default_rng(7)
worst_flux = worst_T = 0.0
for trial in range(200):
    m = int(rng.integers(2, 7))
    L = 10 ** rng.uniform(-4.7, -2.7, m)
    k = 10 ** rng.uniform(0, 2.6, m)
    q = rng.uniform(0, 1e8, m) * (trial % 2)
    rc = rng.uniform(0, 5e-6, m) * (trial % 3 > 0)
    cells = split(L, int(rng.integers(1, 7)), rng)
    err, offset = compare(L, k, cells, q, rc, 80.0, 30.0)
    expected = q[:, None] * cells**2 / (8 * k[:, None])
    worst_flux = max(worst_flux, err)
    worst_T = max(worst_T, np.max(np.abs(offset - expected)))
assert worst_flux < 1e-7 and worst_T < 1e-6  # rounding in two linear solves

# Package example: rough typical values
names = ["silicon die", "TIM1", "copper lid", "TIM2"]
thick = np.array([775.0, 50.0, 2000.0, 100.0]) * UM
cond = np.array([120.0, 4.0, 390.0, 3.0])
t_j, t_p = 75.0, 35.0
none = np.zeros(4)
ref = continuum(thick, cond, none, none, t_j, t_p)
J = -cond[0] * ref[0, 1]
R = (t_j - t_p) / J
assert np.isclose(R, np.sum(thick / cond), rtol=1e-10)
print("Layer: thickness um, k W/(m K), resistance K mm2/W")
for name, L, k in zip(names, thick, cond):
    print(f" {name}: {L/UM:.0f}, {k:.0f}, {L/k/RES:.3f}")
print(f"Junction, cold plate: {t_j:.1f}, {t_p:.1f} C")
print(f"Total resistance: {R/RES:.3f} K mm2/W")
print(f"Continuum flux: {J/FLUX:.3f} W/cm2")
print(f"Random stacks, worst relative flux error: {worst_flux:.1e}")

# Four-cell calculation, one cell per layer
T4, F4 = finite_volume(thick, cond, "weighted harmonic", t_p, t_j)
assert np.allclose(F4, J, rtol=1e-9)
interface_T = T4[:-1] - F4[1:-1] * thick[:-1] / 2 / cond[:-1]
assert np.allclose(interface_T, ref[1:, 0], atol=1e-7)


def show(values, digits=3):
    return ", ".join(f"{v:.{digits}f}" for v in values)


print("One cell per layer, three inner faces:")
for rule in ("weighted harmonic", "arithmetic"):
    res, kf = face_resistances(thick, cond, rule)
    print(f" {rule} k_face: {show(kf)} W/(m K)")
    print(f" {rule} face resistance: {show(res[1:-1]/RES)} K mm2/W")
print(f" outer half-cell resistances: {show(res[[0, -1]]/RES)} K mm2/W")
print(f" node temperatures: {show(T4)} C")
print(f" interface temperatures: {show(interface_T)} C")


def interface_errors(n):
    """Derived resistance error at each interface for n equal cells per layer."""
    a, b = thick[:-1] / (2 * n), thick[1:] / (2 * n)
    ka, kb = cond[:-1], cond[1:]
    S = b * ka + a * kb
    return {"weighted harmonic": np.zeros(3),
            "arithmetic": -a * b * (ka - kb)**2 / (ka * kb * (a * ka + b * kb)),
            "interpolated": ((a + b)**2 * ka * kb - S**2) / (ka * kb * S),
            "plain harmonic": (b - a) * (1 / ka - 1 / kb) / 2}


def package(n, rule, **ends):
    return finite_volume(split(thick, n).ravel(), np.repeat(cond, n), rule, t_p, **ends)


rules = list(interface_errors(1))
print("Flux W/cm2 by cells per layer; columns:")
print(" " + ", ".join(rules))
for n in (1, 4, 16, 64):
    row = []
    for rule in rules:
        flux = package(n, rule, t_left=t_j)[1]
        assert np.allclose(flux, flux[0], rtol=1e-8)  # every rule conserves heat
        apparent = (t_j - t_p) / flux[0]
        assert np.isclose(apparent, R + interface_errors(n)[rule].sum(), rtol=1e-8)
        row.append(flux[0] / FLUX)
    assert abs(row[0] * FLUX / J - 1) < 1e-8 and row[1] * FLUX / J > 1.005
    print(f" {n}: {show(row)}")
lost = -interface_errors(1)["arithmetic"]
print(f"Arithmetic lost resistance, n=1: {show(lost/RES)} K mm2/W")
n_one = 1
while package(n_one, "arithmetic", t_left=t_j)[1][0] / J - 1 > 0.01:
    n_one += 1
print(f"Arithmetic cells per layer for 1% flux error: {n_one}")

# Two-sided interface temperatures under arithmetic averaging
n = 4
w, kc = split(thick, n).ravel(), np.repeat(cond, n)
T, F = package(n, "arithmetic", t_left=t_j)
f = np.array([n, 2 * n, 3 * n])
from_left = T[f - 1] - F[f] * w[f - 1] / 2 / kc[f - 1]
from_right = T[f] + F[f] * w[f] / 2 / kc[f]
assert np.allclose(from_right - from_left,
                   -F[0] * interface_errors(n)["arithmetic"], atol=1e-7)
print("Arithmetic, n=4, interface temperature from each side:")
print(f" die side: {show(from_left)} C")
print(f" plate side: {show(from_right)} C")

# Prescribed power: all rules have the right flux, but only the weighted harmonic
# rule has the right junction temperature here
junction = {}
for rule in rules:
    T, F = package(n, rule, flux_left=J)
    assert np.allclose(F, J, rtol=1e-8)
    junction[rule] = T[0] + J * w[0] / 2 / kc[0]
assert abs(junction["weighted harmonic"] - t_j) < 1e-7
assert junction["arithmetic"] < t_j - 1
print("Prescribed continuum flux, n=4, junction temperature:")
for rule in rules:
    print(f" {rule}: {junction[rule]:.3f} C")

# Volume heating in the die, and a mesh whose faces miss the interfaces
q_die = np.array([J / thick[0], 0, 0, 0])
err, offset = compare(thick, cond, split(thick, n), q_die, none, t_j, t_p)
assert err < 1e-8 and np.max(np.abs(offset[1:])) < 1e-7
assert np.allclose(offset[0], q_die[0] * (thick[0] / n)**2 / (8 * cond[0]), atol=1e-7)
print(f"Die heating: {q_die[0]*1e-9:.4f} W/mm3")
print(f"Heated-node offset, n=4: {offset[0, 0]:.4f} K")
N = 50
uniform = np.full(N, thick.sum() / N)
centres = np.cumsum(uniform) - uniform / 2
sampled = cond[np.searchsorted(np.cumsum(thick), centres)]
bad = finite_volume(uniform, sampled, "weighted harmonic", t_p, t_j)[1][0]
assert abs(bad / J - 1) > 0.05
print(f"Misaligned mesh, {N} cells of {uniform[0]/UM:.1f} um: {bad/FLUX:.3f} W/cm2")

# Sizes of neglected effects, from rough typical inputs
rc = 2 * RES
withc = continuum(thick, cond, none, np.full(4, rc), t_j, t_p)
Jc = -cond[0] * withc[0, 1]
print(f"Four contacts of {rc/RES:.0f} K mm2/W: flux change {100*(Jc/J-1):.2f} %")
hot_K, plate_K, power_law = t_j + zero_Celsius, t_p + zero_Celsius, 1.3
R_rest = np.sum(thick[1:] / cond[1:])


def die_balance(flux):
    back = plate_K + flux * R_rest
    return quad(lambda t: cond[0] * (t / hot_K)**-power_law, back, hot_K)[0] - flux * thick[0]


Jk = brentq(die_balance, 0.5 * J, 1.5 * J)
print(f"Silicon k ~ T^-{power_law}: flux change {100*(Jk/J-1):.3f} %")
die_area, lid_area, board = 400 * MM**2, 1600 * MM**2, 15.0
power = J * die_area
leak = (t_j - t_p) / board
print(f"Die {die_area/MM**2:.0f} mm2, lid {lid_area/MM**2:.0f} mm2, power {power:.1f} W")
print(f"Board path {board:.0f} K/W to {t_p:.0f} C: {leak:.2f} W, {100*leak/power:.2f} %")


def axisymmetric(thick, cond, outer, zones, zone_flux, m):
    """Top-surface rise above an isothermal base; m cells per radial zone and
    m/2 per layer. Space beyond a layer's outer radius holds still air."""
    edges = np.r_[0.0, zones]
    rf = np.r_[0.0, np.concatenate([np.linspace(a, b, m + 1)[1:]
                                   for a, b in zip(edges[:-1], edges[1:])])]
    rc = (rf[1:] + rf[:-1]) / 2
    area = np.pi * np.diff(rf**2)
    nz = m // 2
    dz = np.repeat(thick / nz, nz)[:, None]
    k = np.where(rc < np.repeat(outer, nz)[:, None], np.repeat(cond, nz)[:, None], 0.026)
    half = dz / (2 * k)
    gz = area / (half[:-1] + half[1:])
    gr = 2 * np.pi * dz / (np.log(rf[1:-1] / rc[:-1]) / k[:, :-1]
                           + np.log(rc[1:] / rf[1:-1]) / k[:, 1:])
    ids = np.arange(k.size).reshape(k.shape)
    i = np.r_[ids[:-1].ravel(), ids[:, :-1].ravel()]
    j = np.r_[ids[1:].ravel(), ids[:, 1:].ravel()]
    g = np.r_[gz.ravel(), gr.ravel()]
    base = ids[-1]
    rows, cols = np.r_[i, j, i, j, base], np.r_[i, j, j, i, base]
    vals = np.r_[g, g, -g, -g, area / half[-1]]
    matrix = coo_matrix((vals, (rows, cols)), shape=(k.size, k.size)).tocsc()
    top = np.repeat(zone_flux, m)
    rhs = np.zeros(k.size)
    rhs[ids[0]] = top * area
    return rc, area, spsolve(matrix, rhs)[ids[0]] + top * half[0]


r_die, r_lid, r_hot = np.sqrt(die_area / np.pi), np.sqrt(lid_area / np.pi), 1 * MM
zones = np.array([r_hot, 3 * MM, r_die, r_lid])
die_on = np.array([J, J, J, 0.0])


def die_mean(result):
    r, area, rise = result
    inside = r < r_die
    return np.sum((area * rise)[inside]) / np.sum(area[inside])


# One-dimensional limit, then a homogeneous cylinder against its Bessel series
flat = axisymmetric(thick, cond, np.full(4, r_lid), zones, np.full(4, J), 12)[2]
assert np.allclose(flat, t_j - t_p, atol=1e-5)
Lc, kcu = 5 * MM, 390.0
lam = jn_zeros(1, 400) / r_lid
series = J / kcu * (Lc * r_die**2 / r_lid**2 + np.sum(
    4 * j1(lam * r_die)**2 * np.tanh(lam * Lc) / (lam**3 * r_lid**2 * j0(lam * r_lid)**2)))
block = die_mean(axisymmetric(np.array([Lc]), np.array([kcu]), np.array([r_lid]),
                              zones, die_on, 48))
assert abs(block / series - 1) < 0.01  # finite mesh at the edge of the source

outer = np.array([r_die, r_die, r_lid, r_lid])
extra = 100 * FLUX
out = []
for m in (24, 48):
    spread = axisymmetric(thick, cond, outer, zones, die_on, m)
    spot = axisymmetric(thick, cond, outer, zones, np.array([extra, 0, 0, 0]), m)
    out.append([die_mean(spread), spread[2][0], spot[2][0]])
coarse, fine = np.array(out)
shift = fine - coarse
assert np.max(np.abs(shift)) < 0.2 and fine[0] < t_j - t_p
assert fine[2] < extra * R
print(f"Rise above plate, 1D: {t_j-t_p:.2f} K")
print(f"With lid spreading, die mean, centre: {show(fine[:2], 2)} K")
print(f"Hot spot, radius {r_hot/MM:.0f} mm, extra {extra/FLUX:.0f} W/cm2:")
print(f" extra centre rise {fine[2]:.2f} K; 1D would give {extra*R:.2f} K")
print(f"Mesh shifts of these three rises: {show(shift, 4)} K")
print("PASS")
```

Output:

```
Layer: thickness um, k W/(m K), resistance K mm2/W
 silicon die: 775, 120, 6.458
 TIM1: 50, 4, 12.500
 copper lid: 2000, 390, 5.128
 TIM2: 100, 3, 33.333
Junction, cold plate: 75.0, 35.0 C
Total resistance: 57.420 K mm2/W
Continuum flux: 69.662 W/cm2
Random stacks, worst relative flux error: 8.0e-12
One cell per layer, three inner faces:
 weighted harmonic k_face: 43.516, 116.291, 54.600 W/(m K)
 weighted harmonic face resistance: 9.479, 8.814, 19.231 K mm2/W
 arithmetic k_face: 112.970, 380.585, 371.571 W/(m K)
 arithmetic face resistance: 3.651, 2.693, 2.826 K mm2/W
 outer half-cell resistances: 3.229, 16.667 K mm2/W
 node temperatures: 72.750, 66.147, 60.007, 46.610 C
 interface temperatures: 70.501, 61.793, 58.221 C
Flux W/cm2 by cells per layer; columns:
 weighted harmonic, arithmetic, interpolated, plain harmonic
 1: 69.662, 137.616, 21.894, 10.555
 4: 69.662, 79.473, 45.075, 29.026
 16: 69.662, 71.881, 61.303, 51.602
 64: 69.662, 70.204, 67.366, 64.057
Arithmetic lost resistance, n=1: 5.828, 6.121, 16.405 K mm2/W
Arithmetic cells per layer for 1% flux error: 50
Arithmetic, n=4, interface temperature from each side:
 die side: 69.867, 61.091, 58.232 C
 plate side: 71.025, 62.307, 61.491 C
Prescribed continuum flux, n=4, junction temperature:
 weighted harmonic: 75.000 C
 arithmetic: 70.062 C
 interpolated: 96.819 C
 plain harmonic: 130.998 C
Die heating: 0.8989 W/mm3
Heated-node offset, n=4: 0.0351 K
Misaligned mesh, 50 cells of 58.5 um: 61.479 W/cm2
Four contacts of 2 K mm2/W: flux change -12.23 %
Silicon k ~ T^-1.3: flux change 0.094 %
Die 400 mm2, lid 1600 mm2, power 278.6 W
Board path 15 K/W to 35 C: 2.67 W, 0.96 %
Rise above plate, 1D: 40.00 K
With lid spreading, die mean, centre: 29.18, 32.98 K
Hot spot, radius 1 mm, extra 100 W/cm2:
 extra centre rise 8.44 K; 1D would give 57.42 K
Mesh shifts of these three rises: -0.0125, -0.0024, -0.0072 K
PASS
```
